# Why power-law running is not a universal beta function: a program that tests the result

```python
"""Power-law cutoff terms are not universal beta functions.

Result under test, part 1 (5D Dirac fermion on a circle of radius R):
  loop part of 1/alpha(Q) = c*Lambda*R/(3 sqrt(pi))
      - (4/pi) int_0^1 dx x(1-x) ln[2 sinh(pi Q R sqrt(x(1-x)))]
      + d*Q^2*R/(15 sqrt(pi) Lambda) + ...
  c, d: regulator-dependent numbers; Q: Euclidean momentum; Lambda: cutoff.
Part 2 (graviton loops, g = delta + kappa h, kappa^2 = 32 pi G):
  the Lambda^2 coefficient of F^2/4 depends on regulator and gauge (xi),
  while the p^2 ln p^2 coefficient at xi=1 is the same for two regulators.
Natural units; momenta enter through dimensionless products.
"""
import itertools
import numpy as np
from scipy.integrate import quad
from scipy.special import exp1, expn

pi = np.pi
root_pi = np.sqrt(pi)

# ---------------------------------------------------------------- KK tower
nodes, weights = np.polynomial.legendre.leggauss(60)
theta = (nodes + 1) * pi / 4
sc = np.sin(theta) * np.cos(theta)
xx = sc**2                                  # x(1-x) with x = sin^2(theta)
feynman_weight = weights * pi / 4 * 2 * sc * xx   # dx x(1-x)
N_MODES = 4000
levels = np.arange(N_MODES + 1)[:, None]
degeneracy = np.where(levels == 0, 1.0, 2.0)


def log_tower(terms):
    """-sum_n sum_i c_i ln(n^2+z_i), sum c_i = 0, with the large-n tail."""
    total = 0
    for coeff, z in terms:
        total = total + coeff * np.log(levels**2 + z)
    result = -(degeneracy * total).sum(axis=0)
    edge = N_MODES + 0.5
    for coeff, z in terms:
        result = result - coeff * (2 * z / edge - z**2 / (3 * edge**3))
    return result


def project(values):
    return 2 / pi * np.sum(feynman_weight * values)


# Pauli-Villars entries: (weight, squared mass in units of Lambda^2)
pv_sets = {
    "PV one mass": [(1, 0), (-1, 1)],
    "PV double": [(1, 0), (-2, 1), (1, 2)],
    "PV no power": [(1, 0), (-2, 1), (1, 4)],
}
regulators = ["sharp time"] + list(pv_sets)


def rho(name, s):
    if name == "sharp time":
        return 1.0 if s > 1 else 0.0
    return sum(c * np.exp(-m2 * s) for c, m2 in pv_sets[name])


def loop(name, QR, LR):
    """Loop part of 1/alpha by explicit summation over the tower."""
    z = QR**2 * xx
    if name == "sharp time":
        return project((degeneracy * exp1((levels**2 + z) / LR**2)).sum(axis=0))
    return project(log_tower([(c, z + m2 * LR**2) for c, m2 in pv_sets[name]]))


def moments(name):
    """c and d from their defining integrals, with s = u^2."""
    fc = lambda u: 2 * rho(name, u * u) / u**2
    fd = lambda u: 2 * (1 - rho(name, u * u))
    c = quad(fc, 0, 1)[0] + quad(fc, 1, np.inf)[0]
    d = quad(fd, 0, 1)[0] + quad(fd, 1, np.inf)[0]
    return c, d


def finite_part(QR):
    def integrand(x):
        a = QR * np.sqrt(x * (1 - x))
        return x * (1 - x) * (pi * a + np.log(-np.expm1(-2 * pi * a)))
    return -4 / pi * quad(integrand, 0, 1, epsabs=1e-11, limit=200)[0]


def single_level(name, mass_over_cutoff):
    m2 = mass_over_cutoff**2
    if name == "sharp time":
        return exp1(m2)
    return -sum(c * np.log(m2 + M2) for c, M2 in pv_sets[name])


LR, Q0R, QR, inverse_alpha0 = 50.0, 0.1, 5.0, 100.0
common_prediction = inverse_alpha0 + finite_part(QR) - finite_part(Q0R)
print("KK example: Lambda R =", LR, ", Q0 R =", Q0R, ", Q R =", QR)
print("input 1/alpha(Q0) =", inverse_alpha0)
slopes, bares, spread_raw = [], [], []
for name in regulators:
    c, d = moments(name)
    low, high = loop(name, Q0R, LR), loop(name, QR, LR)
    for q, value in ((Q0R, low), (QR, high)):
        formula = (c * LR / (3 * root_pi) + finite_part(q)
                   + d * q**2 / (15 * root_pi * LR))
        # neglected terms are of order LR*(Q/Lambda)^4/100
        assert abs(value - formula) < 1e-4, (name, q, value, formula)
    log_coeff = (single_level(name, 5e-5) - single_level(name, 1e-4)) / np.log(4)
    assert abs(log_coeff - 1) < 1e-6
    cutoff_slope = (loop(name, 1.0, 60.0) - loop(name, 1.0, 50.0)) / 10
    assert abs(cutoff_slope - c / (3 * root_pi)) < 1e-4
    bare = inverse_alpha0 - low
    predicted = bare + high
    operator = d * (QR**2 - Q0R**2) / (15 * root_pi * LR)
    assert abs(predicted - operator - common_prediction) < 2e-4
    slopes.append(c / (3 * root_pi))
    bares.append(bare)
    spread_raw.append(predicted)
    print(f"{name}: c={c:.4f}, d={d:.4f}, slope per Lambda R={slopes[-1]:.4f}")
    print(f"  4D log coefficient={log_coeff:.5f}, bare 1/alpha={bare:.4f}")
    print(f"  1/alpha(Q)={predicted:.4f}, operator term={operator:.4f}")
assert max(bares) - min(bares) > 100 * (max(spread_raw) - min(spread_raw))
assert abs(slopes[-1]) < 1e-8
print(f"1/alpha(Q), operator term removed: {common_prediction:.4f}")
print(f"spread of bare values: {max(bares)-min(bares):.4f}")
print(f"spread of predictions: {max(spread_raw)-min(spread_raw):.4f}")


def momentum_change(q2_new, q2_old):
    """Cutoff-free change of 1/alpha; squared momenta may be complex."""
    return project(log_tower([(1, q2_new * xx), (-1, q2_old * xx)]))


low_slope = momentum_change(0.002**2, 0.001**2) / np.log(2)
assert abs(low_slope + 2 / (3 * pi)) < 1e-5
euclid_slope = momentum_change(20.0**2, 10.0**2) / 10
assert abs(euclid_slope + 3 * pi / 32) < 1e-5
phase = 2 * pi / 3
rotated = momentum_change(400 * np.exp(1j * phase), 100 * np.exp(1j * phase)) / 10
assert abs(rotated + 3 * pi / 32 * np.exp(1j * phase / 2)) < 1e-4


def step_running(muR):
    n = np.arange(1, int(muR) + 1)
    return -2 / (3 * pi) * (np.log(muR) + 2 * np.sum(np.log(muR / n)))


step_slope = (step_running(2000) - step_running(1000)) / 1000
assert abs(step_slope + 4 / (3 * pi)) < 1e-5
print(f"slope per ln Q at QR<<1: {low_slope:.5f}")
print(f"Euclidean slope per QR at QR>>1: {euclid_slope:.5f}")
print(f"step-decoupling slope per mu R: {step_slope:.5f}")
print(f"phase of Q^2: {np.degrees(phase):.1f} degrees")
print(f"  complex slope: {rotated.real:.5f} {rotated.imag:+.5f} i")

# A physical heavy bulk fermion: threshold and higher-derivative effect
threshold = project(log_tower([(1, 64.0 + 0 * xx), (-1, 25.0 + 0 * xx)]))
assert abs(threshold + 2 / 3 * (8 - 5)) < 1e-5
heavy_q = project(log_tower([(1, 900.0 + QR**2 * xx), (-1, 900.0 + 0 * xx)]))
assert abs(heavy_q + QR**2 / (15 * 30)) < 2e-4
print(f"heavy threshold change, MR from 5 to 8: {threshold:.5f}")
print(f"heavy fermion MR=30, change from Q=0 to QR=5: {heavy_q:.5f}")

# ------------------------------------------------------------ graviton loops
identity = np.eye(4)
sym_basis, anti_basis = [], []
for i in range(4):
    for j in range(i, 4):
        unit = np.outer(identity[i], identity[j])
        if i == j:
            sym_basis.append(unit)
        else:
            sym_basis.append((unit + unit.T) / np.sqrt(2))
            anti_basis.append((unit - unit.T) / np.sqrt(2))


def maxwell(h, F):
    """Euclidean sqrt(g) g^-1 g^-1 F F / 4 with kappa = 1."""
    g = identity + h
    gi = np.linalg.inv(g)
    return 0.25 * np.sqrt(np.linalg.det(g)) * np.sum((gi @ F @ gi.T) * F)


STEP = 1e-3


def graviton_hessian(F):
    H = np.zeros((10, 10))
    for i, a in enumerate(sym_basis):
        for j, b in enumerate(sym_basis):
            H[i, j] = sum(s * t * maxwell(STEP * (s * a + t * b), F)
                          for s in (1, -1) for t in (1, -1)) / (4 * STEP**2)
    return H


def mixed_vertex(F):
    V = np.zeros((10, 6))
    for i, a in enumerate(sym_basis):
        for j, f in enumerate(anti_basis):
            V[i, j] = sum(s * t * maxwell(s * STEP * a, F + t * f)
                          for s in (1, -1) for t in (1, -1)) / (4 * STEP)
    return V


def gravity_quadratic(h, k, xi):
    """Quadratic Einstein action; xi=None omits gauge fixing."""
    k2, trace, kh = k @ k, np.trace(h), k @ h
    value = (0.5 * k2 * np.sum(h * h) - 0.5 * k2 * trace**2
             + trace * (kh @ k) - kh @ kh)
    if xi is not None:
        gauge = kh - 0.5 * k * trace
        value += gauge @ gauge / xi
    return value


def graviton_propagator(k, xi):
    single = [gravity_quadratic(a, k, xi) for a in sym_basis]
    K = np.array([[gravity_quadratic(a + b, k, xi) - single[i] - single[j]
                   for j, b in enumerate(sym_basis)]
                  for i, a in enumerate(sym_basis)])
    return np.linalg.inv(K)


def field_propagator(q):
    rows = np.array([2 * q @ G for G in anti_basis])
    return rows @ rows.T / (q @ q)


rng = np.random.default_rng(4)
k_test, eps = rng.normal(size=4), rng.normal(size=4)
gauge_mode = np.outer(k_test, eps) + np.outer(eps, k_test)
assert abs(gravity_quadratic(gauge_mode, k_test, None)) < 1e-10

# The 24 directions average all polynomials through degree five exactly.
directions = []
for i, j in itertools.combinations(range(4), 2):
    for s, t in itertools.product((1, -1), repeat=2):
        directions.append((s * identity[i] + t * identity[j]) / np.sqrt(2))
raw = rng.normal(size=(4, 4))
F_random = raw - raw.T
norm = 0.25 * np.sum(F_random**2)
H, V = graviton_hessian(F_random), mixed_vertex(F_random)
weight_tadpole = quad(lambda s: np.exp(-s), 0, np.inf)[0]
weight_bubble = quad(lambda s: np.exp(-2 * s), 0, np.inf)[0]
weight_time = quad(lambda s: (1 + s) * np.exp(-s), 0, np.inf)[0]
print("graviton loops: coefficients of kappa^2 Lambda^2/(16 pi^2)")
for xi in (1.0, 3.0):
    tadpole = bubble = 0.0
    for k in directions:
        D = graviton_propagator(k, xi)
        tadpole += 0.5 * np.sum(H * D) / norm / 24
        bubble -= 0.5 * np.sum((V.T @ D @ V) * field_propagator(k)) / norm / 24
    assert abs(tadpole - 0.75 * (1 + xi)) < 1e-4
    assert abs(bubble + 0.75 * (1 + xi)) < 1e-4
    gaussian = tadpole * weight_tadpole + bubble * weight_bubble
    assert abs(gaussian - 0.375 * (1 + xi)) < 1e-4
    print(f"xi={xi:.0f}: tadpole={tadpole:.4f}, bubble={bubble:.4f}")
    print(f"  common cutoff={abs(tadpole+bubble):.4f}, Gaussian={gaussian:.4f}")
    if xi == 1.0:
        gaussian_one = gaussian
        time_one = tadpole * weight_tadpole + bubble * weight_time
        assert abs(time_one + 1.5) < 1e-4
        print(f"  proper-time cutoff={time_one:.4f}")


def bubble_formula(s, scheme):
    """Photon-graviton bubble at xi=1, s=p^2/Lambda^2."""
    def integrand(x):
        start = 1.0 if scheme == "time" else 1 / min(x, 1 - x)
        y = x * (1 - x) * s * start
        return 4 * x * x * s * exp1(y) + 6 * expn(2, y) / start
    return -0.5 * sum(quad(integrand, a, b, epsabs=1e-13, epsrel=1e-12,
                           limit=200)[0] for a, b in ((0, 0.5), (0.5, 1)))


def bubble_direct(s):
    """Direct four-dimensional integral with Gaussian propagator factors."""
    p = np.sqrt(s) * identity[0]
    F = np.outer(p, identity[1]) - np.outer(identity[1], p)
    vertex = mixed_vertex(F)
    W = vertex.T @ graviton_propagator(identity[0], 1.0) @ vertex
    Y = sum(4 * W[i, j] * anti_basis[i] @ anti_basis[j].T
            for i in range(6) for j in range(6))
    u, w = np.polynomial.legendre.leggauss(100)
    chi, wchi = (u + 1) * pi / 2, w * pi / 2
    total = 0.0
    for a, b in ((0, np.sqrt(s)), (np.sqrt(s), 7.0)):
        k, wk = a + (b - a) * (u + 1) / 2, w * (b - a) / 2
        K, C = np.meshgrid(k, chi, indexing="ij")
        measure = np.outer(wk * 2 * k, wchi * 2 / pi * np.sin(chi)**2)
        for axis in (1, 2, 3):
            for sign in (1, -1):
                q = np.zeros(K.shape + (4,))
                q[..., 0] = K * np.cos(C) + np.sqrt(s)
                q[..., axis] = sign * K * np.sin(C)
                q2 = np.sum(q * q, axis=-1)
                contraction = np.einsum("...i,ij,...j->...", q, Y, q) / q2
                total += np.sum(measure * np.exp(-K**2 - q2) * contraction) / 6
    return -0.5 * total / (0.25 * np.sum(F * F))


direct, reduced = bubble_direct(0.5), bubble_formula(0.5, "gauss")
# limited by the direction-dependent integrand at vanishing photon momentum
assert abs(direct - reduced) < 1e-3, (direct, reduced)
print(f"bubble at p^2/Lambda^2=0.5: direct={direct:.4f}, reduced={reduced:.4f}")
for scheme, at_zero in (("gauss", -3 * weight_bubble / 2),
                        ("time", -3 * weight_time / 2)):
    s = 1e-5
    f1 = (bubble_formula(s, scheme) - at_zero) / s
    f4 = (bubble_formula(4 * s, scheme) - at_zero) / (4 * s)
    log_gravity = (f4 - f1) / np.log(4)
    assert abs(log_gravity - 1 / 6) < 1e-3
    print(f"p^2 ln(p^2) coefficient, {scheme}: {log_gravity:.5f}")

cutoff_planck, p_planck = 0.1, 0.01        # sqrt(G) times Lambda and p
prefactor = 32 * pi / (16 * pi**2)
shift_gauss = prefactor * cutoff_planck**2 * gaussian_one
shift_time = prefactor * cutoff_planck**2 * time_one
log_term = prefactor * p_planck**2 / 6 * np.log((p_planck / cutoff_planck)**2)
print(f"sqrt(G) Lambda={cutoff_planck}, sqrt(G) p={p_planck}, xi=1")
print(f"relative F^2 shift: Gaussian={shift_gauss:.6f}, time={shift_time:.6f}")
print(f"relative logarithmic term: {log_term:.3e}")
print("all assertions hold")
```

Output:

```
KK example: Lambda R = 50.0 , Q0 R = 0.1 , Q R = 5.0
input 1/alpha(Q0) = 100.0
sharp time: c=2.0000, d=2.0000, slope per Lambda R=0.3761
  4D log coefficient=1.00000, bare 1/alpha=80.9189
  1/alpha(Q)=98.2902, operator term=0.0376
PV one mass: c=3.5449, d=1.7725, slope per Lambda R=0.6667
  4D log coefficient=1.00000, bare 1/alpha=66.3919
  1/alpha(Q)=98.2860, operator term=0.0333
PV double: c=2.0766, d=2.2916, slope per Lambda R=0.3905
  4D log coefficient=1.00000, bare 1/alpha=80.1990
  1/alpha(Q)=98.2957, operator term=0.0431
PV no power: c=0.0000, d=2.6587, slope per Lambda R=0.0000
  4D log coefficient=1.00000, bare 1/alpha=99.7252
  1/alpha(Q)=98.3026, operator term=0.0500
1/alpha(Q), operator term removed: 98.2527
spread of bare values: 33.3333
spread of predictions: 0.0166
slope per ln Q at QR<<1: -0.21221
Euclidean slope per QR at QR>>1: -0.29452
step-decoupling slope per mu R: -0.42441
phase of Q^2: 120.0 degrees
  complex slope: -0.14726 -0.25507 i
heavy threshold change, MR from 5 to 8: -2.00000
heavy fermion MR=30, change from Q=0 to QR=5: -0.05547
graviton loops: coefficients of kappa^2 Lambda^2/(16 pi^2)
xi=1: tadpole=1.5000, bubble=-1.5000
  common cutoff=0.0000, Gaussian=0.7500
  proper-time cutoff=-1.5000
xi=3: tadpole=3.0000, bubble=-3.0000
  common cutoff=0.0000, Gaussian=1.5000
bubble at p^2/Lambda^2=0.5: direct=-0.5781, reduced=-0.5781
p^2 ln(p^2) coefficient, gauss: 0.16666
p^2 ln(p^2) coefficient, time: 0.16667
sqrt(G) Lambda=0.1, sqrt(G) p=0.01, xi=1
relative F^2 shift: Gaussian=0.004775, time=-0.009549
relative logarithmic term: -4.886e-05
all assertions hold
```
